Conduction-Edge Error from a Shifted k Mesh in In2O3

**Problem**

The conventional cubic cell of In2O3 contains 80 atoms. Take its edge as a = 10.12 Å, and take the conduction minimum to lie at Γ, the point k = 0, with an isotropic effective mass m = 0.20 m0, where m0 is the free-electron mass. A band calculation samples this cell on a 2×2×2 mesh shifted by half a mesh step along all three axes, and the lowest conduction energy found on the mesh is reported as the conduction edge.

(a) How far is the reported edge from the true one if the band is parabolic?

(b) How does the answer change for a shift along one axis, for the primitive cell, and for a finer mesh? Which shifted mesh brings the error below 0.10 eV?

(c) How much do the finite width of the band and its coupling to the valence band change the answer to (a)?

(d) What happens to the reported gap, and at what electron density would real filling of the band reach an energy equal to the error?

The crystal potential is held fixed throughout. The question concerns where a given band structure is read, and leaves aside any error that the same mesh makes in the electron density and hence in the potential.

**Solution**

**(a) The parabolic edge**

The reciprocal vectors of the cubic cell are G = (2π/a)(g₁, g₂, g₃), with integer gᵢ. An N×N×N mesh has the points

kᵢ = (2π/a)(nᵢ + sᵢ)/N, nᵢ = 0, 1, …, N − 1.

Here sᵢ is the shift in mesh steps. In this convention sᵢ = 0 on all axes gives a mesh that contains Γ, and the mesh of the problem has sᵢ = 1/2 on all axes. Some mesh rules already put the points of an even mesh at ±1/4 without a further shift. Adding half a step to such a mesh would bring Γ back, so the list of points has to be read, and not just the label of the mesh.

For N = 2 and sᵢ = 1/2, each component is 1/4 or 3/4 in units of 2π/a. Wavevectors that differ by a reciprocal vector describe the same Bloch states, so 3/4 is equivalent to 3/4 − 1 = −1/4. The eight points are therefore

k = (2π/a)(±1/4, ±1/4, ±1/4).

A parabolic band folded into the cubic zone has, at each mesh point, the energies

E(k + G) − E(0) = ħ²|k + G|²/(2m).

The reported edge is the smallest of these over all mesh points and all G. Since |k + G|² is a sum of three squares, and each gᵢ can be chosen independently, each component can be minimized separately. The smallest magnitude of a component is

(2π/a)(1/4) = π/(2a) = 0.15522 Å⁻¹.

The squared distance from Γ to the nearest mesh point is then

k₀² = 3[π/(2a)]² = 3π²/(4a²),

which gives k₀ = 0.26884 Å⁻¹. The error of the edge follows as

ΔE = ħ²k₀²/(2m) = 3π²ħ²/(8ma²).

With ħ²/(2m0) = 3.8100 eV Å², division by 0.20 gives ħ²/(2m) = 19.050 eV Å². Hence

ΔE = 19.050 × (0.26884)² eV = 1.377 eV.

The reported edge is about 1.4 eV too high. The sign is fixed: Γ is the minimum, so every other point of the band lies above it.

The energy has a direct meaning in real space. A Bloch state at one of these mesh points gains the phase factor exp(±iπ/2) when it crosses the cell along any axis, since kᵢa = ±π/2. The conduction state at Γ has no such phase to accumulate. The error is the kinetic energy of a quarter turn of phase per cell along each of three directions. Diagonalizing the kinetic operator on a real-space grid of 300 points per axis, with this phase imposed at the cell boundary, also gives 1.377 eV.

The eight mesh points give the same edge in the real crystal too. The cubic point group of In2O3 contains the reflections that reverse one component of k at a time, and these connect all eight points. Looking at the other seven points therefore does not reveal the error.

**(b) Other meshes**

For general N with half-step shifts on all axes, the components are (2nᵢ + 1)/(2N) in units of 2π/a. The numerator is odd and the denominator is even, so the fraction is never an integer and Γ is missed for every N. The component nearest to an integer is at a distance 1/(2N), which corresponds to π/(Na). The error becomes

ΔE_N = 3π²ħ²/(2mN²a²).

It falls as 1/N². Since ΔE₂ = 1.377 eV, the coefficient is 4 × 1.377 eV = 5.51 eV, and an error below 0.10 eV requires

N > √(5.51/0.10) = 7.4.

For the cubic cell shifted on all three axes, the smallest suitable mesh is N = 8, with an error of 0.086 eV. It has 512 points before symmetry is used. Adding the single point Γ to the list of points at which the bands are evaluated removes this error altogether, because the minimum is then sampled directly.

If only one axis is shifted, the other two components can vanish. The nearest point is (2π/a)(1/4, 0, 0), one of the three squares remains, and the error is ΔE/3 = 0.459 eV. Knowing that a mesh misses Γ is thus not enough to know the size of the error.

The primitive cell needs its own calculation. In2O3 has a body-centred lattice, and its primitive cell holds half the atoms of the cubic cell. For the usual symmetric choice of primitive vectors, (a/2)(−1, 1, 1) and its permutations, the reciprocal vectors are

b₁ = (2π/a)(0, 1, 1), b₂ = (2π/a)(1, 0, 1), b₃ = (2π/a)(1, 1, 0).

A fully shifted 2×2×2 mesh on these axes has the points k = (σ₁b₁ + σ₂b₂ + σ₃b₃)/4, with each σ equal to +1 or −1. Written out in Cartesian components,

k = (2π/a)(σ₂ + σ₃, σ₁ + σ₃, σ₁ + σ₂)/4.

If all three signs agree, every component is ±1/2 in units of 2π/a. If one sign differs from the other two, two components vanish and the third is ±1/2. Adding a reciprocal vector changes components by integers, so a component of 1/2 can never be reduced below 1/2 in magnitude. The nearest points are therefore of the second kind, at the distance

|k| = (2π/a)(1/2) = π/a.

The error is ħ²π²/(2ma²). Its ratio to the result of part (a) is

(π²/a²)/(3π²/(4a²)) = 4/3,

so it is 1.836 eV. On these axes an error below 0.10 eV needs N = 9. The ratio 4/3 belongs to this choice of axes and does not follow from the size of the zone alone. The primitive cell (a, 0, 0), (0, a, 0), (a/2, a/2, a/2) has the same volume and the reciprocal vectors (2π/a)(1, 0, −1), (2π/a)(0, 1, −1), (2π/a)(0, 0, 2). The same label then puts a point at (2π/a)(1/4, 1/4, 0), and the error is 2/3 of the cubic value, 0.918 eV. Again the list of points decides, not the label.

Parabolic results for a = 10.12 Å and m = 0.20 m0:

| Cell | Mesh | Shifted axes | Edge error (eV) |
|---|---|---|---|
| cubic | 2×2×2 | none | 0 |
| cubic | 2×2×2 | one | 0.459 |
| cubic | 2×2×2 | three | 1.377 |
| primitive | 2×2×2 | three | 1.836 |
| cubic | 4×4×4 | three | 0.344 |
| cubic | 8×8×8 | three | 0.086 |

**(c) Departures from the parabola**

An energy of 1.4 eV above the minimum is not small on the scale of the gap, so the parabola must be examined. Two simple models are used. Both have the mass 0.20 m0 at Γ, and each isolates one effect. A real band contains both effects, but the two corrections do not simply add. Putting the coupling of the second model on a lattice, with each kᵢ in it replaced by sin(kᵢd)/d and d = a/4, gives a correction of about 0.29 eV, between the larger of the two found below and their sum.

*Finite band width.* The indium atoms lie close to a face-centred cubic lattice of constant a/2, with 32 sites in the cubic cell. Put one s orbital on each site of the ideal lattice, with amplitude −t for hopping to each of the 12 nearest neighbours. The neighbours are at (a/4)(±1, ±1, 0) and the permutations of this vector. Write uᵢ = kᵢa/4. The four neighbours in the xy plane contribute −4t cos u₁ cos u₂, and the other two planes do likewise, so that

E(k) = −4t(cos u₁ cos u₂ + cos u₂ cos u₃ + cos u₃ cos u₁).

For small k, cos u₁ cos u₂ ≈ 1 − (u₁² + u₂²)/2. Each uᵢ² occurs in two of the three products, so the bracket becomes 3 − (u₁² + u₂² + u₃²), and

E(k) ≈ −12t + 4t(a/4)²k² = −12t + t(a/2)²k².

Equating the last term to ħ²k²/(2m) fixes the hopping:

t = [ħ²/(2m)]/(a/2)² = 19.050/(5.06)² eV = 0.7440 eV.

At the mesh points of part (a), uᵢ = ±π/8. Folding changes uᵢ by multiples of π/2, which gives cosines of magnitude cos(π/8) or the smaller sin(π/8). The lowest level thus has all three products equal to cos²(π/8), and its height above the band bottom is

ΔE_s = 12t[1 − cos²(π/8)] = 12t sin²(π/8).

With sin²(π/8) = 0.1464 this is 1.308 eV, which is 0.069 eV below the parabolic value. Direct diagonalization of the 32-site cell gives the same level at all eight mesh points.

*Coupling to the valence band.* The light mass itself points to a second effect. In a k·p description, an s-like conduction state at energy Eg is coupled to three p-like valence states at energy zero by a matrix element proportional to k. For a given direction of k, choose one p state along k and two across it. Only the first couples to the s state. With T = ħ²k²/(2m0), the coupled pair has the Hamiltonian matrix

[ Eg + T, iPk ]
[ −iPk, T ]

The two diagonal elements have mean T + Eg/2 and half-difference Eg/2, so the eigenvalues are

E± = T + Eg/2 ± √(Eg²/4 + P²k²).

The upper one is the conduction band. Measured from its edge Eg, it is

ΔE_kp = T − Eg/2 + √(Eg²/4 + P²k²).

For small k the root is Eg/2 + P²k²/Eg, which leaves ΔE_kp ≈ [ħ²/(2m0) + P²/Eg]k². Setting the bracket equal to ħ²/(2m) gives

P² = Eg [ħ²/(2m0)](m0/m − 1).

A rough fundamental gap of 2.9 eV gives P² = 2.9 × 3.8100 × 4 = 44.2 eV² Å², or P = 6.648 eV Å. At k₀ the free-electron term is T = 0.2754 eV and P²k₀² = 3.194 eV². Therefore

ΔE_kp = 0.275 − 1.450 + √(2.103 + 3.194) eV = 1.127 eV.

This is 0.250 eV, or 18% of the parabolic value, below the answer to (a). The sign holds at every k ≠ 0 in this model, because √(A² + x) < A + x/(2A) for positive A and x: the root always lies below its linear expansion, and that expansion is the parabola.

The effect fades on finer meshes. Carrying the root to the next order, with γ = ħ²k²/(2m), gives

ΔE_kp ≈ γ − (1 − m/m0)²γ²/Eg.

For N = 8, γ = 0.086 eV and the correction is 0.64 × (0.086)²/2.9 ≈ 0.002 eV. The 1/N² law can be trusted there in this model. For N = 2 the same expression would give a correction of about 0.42 eV in place of 0.25 eV, so the expansion has ceased to be accurate and the full root is needed.

The model is meant for the conduction band alone. Its two uncoupled valence bands curve upwards as T, because the more distant bands that bend them down have been left out. They are not used below.

**(d) The gap and the density scale**

The valence edge is sampled at the same points. Suppose its maximum is at Γ, with a heavy hole mass of roughly 2 m0. It then appears too low by

ħ²k₀²/(2 × 2m0) = 0.2754/2 eV = 0.138 eV.

The two errors widen the gap from both sides, and the parabolic gap error is 1.377 + 0.138 = 1.515 eV. The conduction band carries most of it because it is the more strongly curved band. A valence maximum away from Γ would change the smaller term.

Now let electrons fill a parabolic band up to the wavevector k₀. A volume V contains V/(2π)³ allowed wavevectors per unit volume of k space, with two spins each. The density is

n = 2 × (4πk₀³/3)/(2π)³ = k₀³/(3π²).

This is 6.56 × 10²⁰ cm⁻³. An explicit count of states in a periodic box of 61 cells per edge gives 6.55 × 10²⁰ cm⁻³. Inserting k₀ = √3π/(2a) shows that the number of electrons per cubic cell does not depend on the mass or on the cell edge:

na³ = 3√3π³/(8 × 3π²) = √3π/8 = 0.680.

The density depends only on k₀, so it is also unchanged in the isotropic k·p model, where the Fermi energy at this density is 1.127 eV instead of 1.377 eV. The mesh error is thus as large as the band filling of a heavily doped film. In an undoped calculation it could be misread as a widening of the gap, although no electron has been added.

**Comparison with the real material**

The cell edge and the mass are typical of crystalline In2O3, and 2.9 eV is a rough value for its fundamental gap. The k·p model lets valence states at this distance couple to the conduction edge at full strength. In the real crystal, symmetry forbids this coupling for the topmost valence states at Γ, and the strongly coupled states lie deeper. The gap that belongs in the model is then larger than 2.9 eV, which makes the correction at fixed mass somewhat smaller than the one found in (c). Heavily tin-doped films have electron densities of roughly 10²⁰ to 10²¹ cm⁻³, a range that includes the density found in (d). In a real film, doping also shifts the band edges through electron–electron and electron–impurity interactions, which are left out here, so the Fermi energy alone is not the observed shift of the optical gap.

If the mass is known to about 10%, the parabola is the assumption that matters most among those sized here. A mass of 0.25 m0 would already lower the parabolic result by 0.275 eV, more than the k·p correction. In the k·p model with a gap of 2.9 eV, coupling to the valence band lowers the error from about 1.4 to about 1.1 eV. A change of the mass by 10% either way, at fixed cell edge, moves the parabolic result between 1.530 eV (0.18 m0) and 1.252 eV (0.22 m0). Heating by 300 K with a rough linear expansion of 7 × 10⁻⁶ K⁻¹ changes it by −0.006 eV at fixed mass, which is negligible here. Neither simple model contains the distortion of the real crystal or its full set of bands, so the corrected values are estimates of size and do not replace a band calculation.

To estimate the error of a particular calculation, the mass, gap and cell edge should be those which that calculation itself produces, since the error is a property of the computed band. An approximate functional may give values that differ from the measured ones.

The remedy is to converge the density first and then evaluate the bands at Γ in the resulting potential. With a hybrid functional, the exchange operator also contains the occupied orbitals on the mesh, and these must be kept when Γ is evaluated. If the exchange is unscreened, a Γ point off the mesh also samples the 1/q² singularity differently from the mesh points. Left uncorrected, this raises a localized occupied level by about 0.3 eV for a 25% fraction and N = 2, an error that falls only as 1/N. For short-range screened exchange the effect is negligible in a cell of this size, and a mesh that contains Γ from the start avoids the off-mesh evaluation. If the minimum were not at Γ, the same argument would apply to the distance between the mesh and the actual minimum. The computed values used above are collected in the numerical output that follows.

Computed results

```
cell edge a = 10.12 angstrom
electron mass m = 0.20 m0
hbar^2/(2 m0) = 3.8100 eV angstrom^2
hbar^2/(2 m) = 19.050 eV angstrom^2
component pi/(2a) = 0.15522 1/angstrom
nearest mesh distance k0 = 0.26884 1/angstrom
parabolic offset, 2x2x2 fully shifted = 1.377 eV
same from real-space diagonalization = 1.377 eV
parabolic offset, N = 3: 0.612 eV
parabolic offset, N = 4: 0.344 eV
parabolic offset, N = 6: 0.153 eV
parabolic offset, N = 8: 0.086 eV
target error = 0.10 eV
smallest shifted N below target = 8
offset, 2x2x2 shifted on one axis = 0.459 eV
offset, primitive cell, 2x2x2 shifted = 1.836 eV
s-band hopping t = 0.7440 eV
s-band mass at Gamma = 0.2000 m0
s-band offset = 1.308 eV
s-band correction = -0.069 eV
rough gap used in k.p = 2.9 eV
k.p coupling P = 6.648 eV angstrom
free-electron term T0 = 0.2754 eV
k.p mass at Gamma = 0.2001 m0
k.p offset = 1.127 eV
k.p correction = -0.250 eV
k.p correction, relative = -18.2 %
rough hole mass = 2.0 m0
valence-edge drop = 0.138 eV
parabolic gap error = 1.515 eV
offset for mass 0.18 m0 = 1.530 eV
offset for mass 0.22 m0 = 1.252 eV
rough linear expansion = 7.0e-06 1/K
temperature rise = 300 K
offset change by expansion = -0.0058 eV
density with Fermi energy = offset: 6.56e+20 cm^-3
same from counted states = 6.55e+20 cm^-3
electrons per cubic cell at that density = 0.680
```
